# Lateral charge migration in a continuous nitride layer

## Premises and conventions

A charge-trapping nitride layer runs unbroken beneath a row of word lines. The coordinate $x$ points along the layer, across the word lines, and the programmed gate covers $|x|<L/2$.

1. Charge is uniform across the layer's width and thickness, so the problem is one-dimensional. The layer extends far beyond the gate on both sides.
2. At $t=0$ carriers enter the transport states (the band edge) with uniform density under the gate and zero density elsewhere. All traps are empty.
3. Free carriers diffuse with constant $D_0$. Drift and vertical leakage are left out.
4. Trapped carriers do not move. Trap depth $E>0$ is measured from the band edge, and $g(E)$ is the trap density per energy, with $\int g\,dE=N_t$.
5. Occupation is dilute: few traps at each depth are filled, and Boltzmann statistics hold with unit degeneracy factors.
6. $N_c$ is the effective density of transport states, $T$ the temperature, and $k$ Boltzmann's constant.

The retained fraction $f$ is the charge under the gate at time $t$ divided by the initial charge. The loss is $\ell=1-f$. Laplace transforms are $\hat y(s)=\int_0^\infty e^{-st}y(t)\,dt$.

## Step 1: eliminate the traps

Let $n$ be the free density and $\rho_E$ the trapped density per energy. With capture coefficient $c$, traps at depth $E$ gain $c\,g\,n$. In equilibrium $\rho_E/n=(g/N_c)e^{E/kT}$, and detailed balance requires capture to equal release. The release rate per carrier is therefore

$$r_E=\frac{c\,g\,n}{\rho_E}=\nu e^{-E/kT},\qquad \nu=cN_c .$$

The equations of motion are

$$\partial_t\rho_E=c\,g\,n-r_E\rho_E,\qquad \partial_t N=D_0\,\partial_x^2 n,\qquad N=n+\int\rho_E\,dE .$$

The second holds because capture and release conserve the total density $N$. Since $\rho_E(0)=0$, transforming the first gives $\hat\rho_E=c\,g\,\hat n/(s+r_E)$. Hence $\hat N=(1+K)\hat n$ with

$$K(s)=\frac{1}{N_c}\int\frac{\nu\,g(E)}{s+\nu e^{-E/kT}}\,dE. \tag{1}$$

The total density then obeys

$$s\hat N-N(x,0)=D(s)\,\partial_x^2\hat N,\qquad D(s)=\frac{D_0}{1+K(s)}. \tag{2}$$

## Step 2: one trap level

Put all traps at depth $E_t$ and write $r=\nu e^{-E_t/kT}$. Then (1) gives $K=(N_t/N_c)\,\nu/(s+r)$.

For times $t\gg 1/r$ the relevant $s$ satisfy $s\ll r$, so $K\to(N_t/N_c)e^{E_t/kT}$. If this number is much larger than 1, (2) becomes ordinary diffusion with

$$D=D_0\,\frac{N_c}{N_t}\,e^{-E_t/kT}. \tag{3}$$

The factor multiplying $D_0$ is the ratio of free to trapped carriers.

## Step 3: retained fraction

A carrier starting at $x'$ has, for constant $D$, the displacement density

$$G(u,t)=\frac{e^{-u^2/4Dt}}{\sqrt{4\pi Dt}},\qquad u=x-x'.$$

Average over starting points and sum over end points under the gate. Pairs $(x,x')$ with separation $u$ occupy a length $L-|u|$, so

$$f=\frac1L\int_{-L/2}^{L/2}\!\!\int_{-L/2}^{L/2}G(x-x',t)\,dx\,dx'=2\int_0^L\left(1-\frac uL\right)G(u,t)\,du. \tag{4}$$

Define $a=L/(2\sqrt{Dt})$. The two parts of (4) are

$$2\int_0^L G\,du=\operatorname{erf}(a),$$

$$\frac2L\int_0^L u\,G\,du=\frac{2}{L}\,\frac{2Dt}{\sqrt{4\pi Dt}}\left(1-e^{-L^2/4Dt}\right)=\frac{1-e^{-a^2}}{a\sqrt\pi}.$$

Subtraction gives

$$\boxed{f=\operatorname{erf}(a)-\frac{1-e^{-a^2}}{a\sqrt\pi}} \tag{5}$$

## Step 4: early loss

From (5),

$$\ell=\frac{1}{a\sqrt\pi}-\left[\frac{e^{-a^2}}{a\sqrt\pi}-\operatorname{erfc}(a)\right].$$

On $z>a$ we have $z/a>1$, hence

$$0<\operatorname{erfc}(a)=\frac{2}{\sqrt\pi}\int_a^\infty e^{-z^2}dz<\frac{2}{\sqrt\pi}\int_a^\infty\frac za\,e^{-z^2}dz=\frac{e^{-a^2}}{a\sqrt\pi}.$$

The bracket is positive and smaller than $e^{-a^2}/(a\sqrt\pi)$. For $a\gg1$ it drops out:

$$\boxed{\ell\simeq\frac{1}{a\sqrt\pi}=\frac{2}{L}\sqrt{\frac{Dt}{\pi}}} \tag{6}$$

Formula (6) overestimates the loss (5), by less than the fraction $e^{-a^2}$ of its own value. At fixed $Dt$ the early loss scales as $1/L$.

## Step 5: exponential trap tail

Now let the traps extend from $E_t$ to greater depth:

$$g(E)=\frac{N_t}{kT_0}\,e^{-(E-E_t)/kT_0},\quad E\ge E_t,\qquad \alpha=\frac{T}{T_0},\quad 0<\alpha<1 .$$

Keep $r$ and $D$ as defined for depth $E_t$; they are now reference quantities. In (1) substitute $y=e^{-(E-E_t)/kT}$, so that $dE=-kT\,dy/y$ and $e^{-(E-E_t)/kT_0}=y^\alpha$. Then set $z=ry/s$:

$$K=\frac{\nu N_t}{N_c}\,\alpha\int_0^1\frac{y^{\alpha-1}}{s+ry}\,dy=\frac{D_0}{D}\,\alpha\left(\frac rs\right)^{1-\alpha}\int_0^{r/s}\frac{z^{\alpha-1}}{1+z}\,dz .$$

The prefactor uses $\nu N_t/(N_c r)=D_0/D$. For $s\ll r$ the last integral tends to $\pi/\sin\pi\alpha$, and $K$ grows without bound as $s\to0$, so $1+K\to K$. Therefore

$$D(s)\simeq D\,S\left(\frac sr\right)^{1-\alpha},\qquad S=\frac{\sin\pi\alpha}{\pi\alpha}. \tag{7}$$

**Spread.** For a point source, (2) reads $s\hat G-\delta(u)=D(s)\hat G''$. Its decaying solution is

$$\hat G=\frac{\kappa}{2s}\,e^{-\kappa|u|},\qquad \kappa=\sqrt{\frac{s}{D(s)}} .$$

The second moment has the transform $2/(s\kappa^2)=2D(s)/s^2\propto s^{-1-\alpha}$. Since $t^p$ has the transform $\Gamma(1+p)/s^{1+p}$,

$$\langle u^2\rangle\simeq\frac{2DS}{r\,\Gamma(1+\alpha)}\,(rt)^\alpha .$$

The exponent is below 1, so the spread is dispersive.

**Loss.** The overlap argument behind (4) holds for any displacement density that depends on $u$ alone. Inserting $\hat G$,

$$\hat f=\frac{\kappa}{s}\int_0^L\left(1-\frac uL\right)e^{-\kappa u}\,du=\frac1s\left[1-\frac{1-e^{-\kappa L}}{\kappa L}\right],\qquad \hat\ell=\frac{1-e^{-\kappa L}}{\kappa L s}. \tag{8}$$

Early loss means a spread much smaller than $L$, that is $\kappa L\gg1$ at $s\sim1/t$. Then $e^{-\kappa L}$ drops out, and (7) gives

$$\hat\ell\simeq\frac{1}{\kappa Ls}=\frac1L\sqrt{\frac{DS}{r^{1-\alpha}}}\;s^{-1-\alpha/2}.$$

In this limit $L\ell$ is the mean of $|u|$, which does not fall as further driftless diffusion is added. The Tauberian theorem for monotone functions then turns the small-$s$ law into the long-time law:

$$\boxed{\ell\simeq\frac{1}{L\,\Gamma(1+\alpha/2)}\sqrt{\frac{DS}{r}\,(rt)^{\alpha}}\;\propto\;t^{\,T/(2T_0)}} \tag{9}$$

Three conditions were used: $rt\gg1$, $K(1/t)\gg1$, and $\sqrt{(DS/r)(rt)^\alpha}\ll L$.

## Illustration: a scaled word line

Take a model nitride layer under a word line of length $L=$ 18 nm, held at 358 K for 3 × 10⁸ s. The assumed parameters are:

| Parameter | Assumed value |
|---|---|
| $D_0$ | 0.01 cm²/s |
| $N_c$ | 10¹⁹ cm⁻³ |
| $N_t$ | 10²⁰ cm⁻³ |
| $E_t$ | 1.25 eV |
| $\nu$ | 10¹¹ s⁻¹ |
| $T_0$ (tail case) | 900 K |

**Single level.**

- The product $rt$ is 75.9, so the long-time condition of Step 2 is met.
- Equation (3) gives $D=$ 2.53 × 10⁻²¹ cm²/s, hence $\sqrt{Dt}=$ 8.71 nm and $a=$ 1.03.
- Equation (5) gives $f=$ 0.498, a loss of 50.2 %.
- The early formula (6) would give 54.6 %, which is too high by 8.7 % of the loss (5). Here $a$ is close to 1, so the full expression (5) is the one to use.

**Exponential tail from the same $E_t$, with the same $N_t$.**

- The exponent parameter is $\alpha=$ 0.398.
- At $s=1/t$ the integral in Step 5 reaches 96.3 % of its limit $\pi/\sin\pi\alpha$, $K=$ 6.80 × 10¹⁹, and $\kappa L=$ 8.73. The three approximations behind (9) are therefore in order.
- Equation (9) gives a loss of 12.5 %.
- Within (9), each decade of time multiplies the loss by 1.58; within (6) the factor is 3.16.

In this model the deeper tail states reduce the loss at the stated time from 50.2 % to 12.5 %.